\section*{Does Zener's uniform polarization add to the RKKY spin density?}

\section*{Question}

A local spin in a metal polarizes the conduction electrons through exchange. I know two descriptions of this. In Zener's, the local spins act like a uniform field, and the electrons acquire a uniform Pauli polarization. In the RKKY description, each local spin is surrounded by an oscillating spin density.

The oscillating density comes from perturbed wave functions, in which the state $\mathbf k$ is mixed with states $\mathbf k'\neq\mathbf k$. The diagonal term $\mathbf k'=\mathbf k$ is left out, and it seems to be the uniform part. Should I therefore add Zener's polarization to the RKKY density, and Zener's energy to the sum of RKKY pair energies?

\section*{Answer}

Not if the RKKY density is the usual closed formula in $2k_Fr$. That formula already carries the whole Pauli moment. The diagonal term must be added to a different object, the sum over $\mathbf q\neq0$ in a finite box. The two objects differ by a density that vanishes at each point as the box grows, but whose integral does not.

\subsection*{The box, with every term kept}

Take free electrons of mass $m$, without Coulomb interaction, in a periodic box of volume $V$. A local spin at the origin, fixed along $z$, acts through
\begin{equation}
H'=-J\,\delta(\mathbf r)\,\mathbf S\cdot\mathbf s .
\end{equation}
Here $\mathbf S$ and $\mathbf s$ are dimensionless, $J$ is an energy times a volume, and $J>0$ favours parallel spins. An electron with $s_z=\sigma/2$, $\sigma=\pm1$, feels $v_\sigma\delta(\mathbf r)$ with $v_\sigma=-\sigma JS/2$. I work to first order in $J$.

The perturbed state is
\begin{equation}
\psi_{\mathbf k}=\frac{1}{\sqrt V}\Big[e^{i\mathbf k\cdot\mathbf r}
+\frac{v_\sigma}{V}\sum_{\mathbf k'\neq\mathbf k}
\frac{e^{i\mathbf k'\cdot\mathbf r}}{\varepsilon_k-\varepsilon_{k'}}\Big].
\end{equation}
Sum $|\psi_{\mathbf k}|^2$ with occupations $f_k$, and average the double sum with its copy in which $\mathbf k$ and $\mathbf k'$ are exchanged. With $\mathbf q=\mathbf k'-\mathbf k$ this gives
\begin{align}
\delta n_\sigma(\mathbf r)&=-\frac{v_\sigma}{V}\sum_{\mathbf q\neq0}\Pi(q)e^{i\mathbf q\cdot\mathbf r},\\
\Pi(q)&=\frac1V\sum_{\mathbf k}\frac{f_k-f_{\mathbf k+\mathbf q}}{\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_k}.
\end{align}
States of equal energy, such as $\mathbf k$ and $-\mathbf k$, need separate care, because the denominator in the perturbed state vanishes. The perturbation mixes them already at zeroth order and splits their levels. The thermal occupations of the split levels differ, and to first order in $v_\sigma$ this gives the same formula with the ratio replaced by its limit, $-\partial f/\partial\varepsilon$. Each wave with $\mathbf q\neq0$ integrates to zero over the box, so this density contains no net moment.

The diagonal matrix element does not change the wave function. It shifts every level of spin $\sigma$ by $v_\sigma/V$. If both spins share one chemical potential, the populations respond. With $N_1$ the density of states per spin and volume,
\begin{equation}
\delta N_\sigma=-N_1V\,\frac{v_\sigma}{V}=-N_1v_\sigma .
\end{equation}
This is the missing $\mathbf q=0$ term, with $\Pi(0)=N_1$. The shifts are opposite for the two spins, so the total electron number is unchanged. (For this smooth response the thermal energy must exceed the gaps between the degenerate shells of levels in the box, which are much larger than the mean level spacing; I let $V\to\infty$ first and $T\to0$ afterwards.)

The spin density $s=(\delta n_\uparrow-\delta n_\downarrow)/2$ is therefore
\begin{equation}
s(\mathbf r)=\frac{JS}{2}\Big[\frac{N_1}{V}+\frac1V\sum_{\mathbf q\neq0}\Pi(q)e^{i\mathbf q\cdot\mathbf r}\Big].
\label{box}
\end{equation}
For large $V$ the complete bracket becomes $\Pi(r)=\int d^3q\,\Pi(q)e^{i\mathbf q\cdot\mathbf r}/(2\pi)^3$. An integral does not notice the loss of one point, so the same function is obtained whether or not $\mathbf q=0$ was kept. In the box, however, the second term alone is the cloud minus $N_1/V$. Zener's term fills up this negative background. Once the sum has been replaced by the integral, there is nothing left to fill.

\subsection*{The value at small $q$}

It remains to show that $\Pi(q)$ tends to $N_1$. In the term with $f_{\mathbf k+\mathbf q}$, substitute $\mathbf k\to-\mathbf k-\mathbf q$; it becomes equal to the first term. With $u$ the cosine of the angle between $\mathbf k$ and $\mathbf q$, and principal values understood,
\begin{align}
\Pi(q)&=2\int_0^{k_F}\!\frac{k^2dk}{4\pi^2}\int_{-1}^{1}\!du\,
\frac{2m/\hbar^2}{q^2+2kqu}\nonumber\\
&=\frac{m}{2\pi^2\hbar^2q}\int_0^{k_F}\!k\,\ln\left|\frac{2k+q}{2k-q}\right|dk .
\end{align}
An antiderivative of the last integrand is $\frac12(k^2-q^2/4)\ln|(2k+q)/(2k-q)|+qk/2$, as differentiation confirms. With $p=q/2k_F$,
\begin{equation}
\Pi(q)=N_1\left[\frac12+\frac{1-p^2}{4p}\ln\left|\frac{1+p}{1-p}\right|\right],
\qquad N_1=\frac{mk_F}{2\pi^2\hbar^2}.
\end{equation}
For $p\to0$ the logarithm is $2p$, and the bracket tends to $\frac12+\frac12=1$. In Gaussian units, a field $B$ shifts the two spins by $\pm\mu_BB$ and gives the magnetization $2\mu_B(N_1\mu_BB)$, so $\chi_P=2\mu_B^2N_1$ for $g=2$. The same $N_1$ governs both responses.

\subsection*{The cloud and its integral}

In real space, the sum over $\mathbf k'$ needs
\begin{align}
P\!\int\!\frac{d^3k'}{(2\pi)^3}\frac{e^{i\mathbf k'\cdot\mathbf r}}{k'^2-k^2}
&=\frac{1}{4\pi^2r}\,\mathrm{Im}\,P\!\int_{-\infty}^{\infty}\!\frac{k'e^{ik'r}}{k'^2-k^2}\,dk'\nonumber\\
&=\frac{\cos kr}{4\pi r}.
\end{align}
The last step uses $k'/(k'^2-k^2)=\frac12[1/(k'-k)+1/(k'+k)]$ and $P\int e^{ik'r}dk'/(k'\mp k)=i\pi e^{\pm ikr}$. The angular average of $e^{-i\mathbf k\cdot\mathbf r}$ is $\sin(kr)/(kr)$. Hence, with $x=2k_Fr$,
\begin{align}
\Pi(r)&=2\,\frac{2m}{\hbar^2}\int_0^{k_F}\frac{k^2dk}{2\pi^2}\,
\frac{\cos kr}{4\pi r}\,\frac{\sin kr}{kr}\nonumber\\
&=\frac{m}{4\pi^3\hbar^2r^2}\int_0^{k_F}k\sin(2kr)\,dk\nonumber\\
&=\frac{m}{16\pi^3\hbar^2}\,\frac{\sin x-x\cos x}{r^4}.
\end{align}
This is the RKKY function. Its integral over a sphere of radius $r$ is elementary, because $(\sin x-x\cos x)/x^2=-\frac{d}{dx}(\sin x/x)$:
\begin{equation}
\int_0^r4\pi r'^2\,\Pi(r')\,dr'
=N_1\int_0^{x}\frac{\sin y-y\cos y}{y^2}\,dy
=N_1\left[1-\frac{\sin x}{x}\right].
\label{enclosed}
\end{equation}
The limit is $N_1$, so the cloud carries the total spin $JSN_1/2$. Zener's calculation gives the same. Aligned local spins of density $c$ produce the mean potential $-\sigma JcS/2$ and hence the electron spin density $N_1JcS/2$, which is $JSN_1/2$ per local spin. The uniform density is the spatial average of the overlapping clouds.

The integral converges only conditionally: its oscillation falls as $1/x$, and the limit is taken through growing spheres.

\subsection*{Numbers for one spin}

Take round parameters, not those of a particular metal: $k_F=1.2$ Å$^{-1}$, $J=4$ eV Å$^3$, $S=5/2$. Then $N_1=0.007978$ eV$^{-1}$ Å$^{-3}$, and the total spin is
\begin{equation}
\tfrac12\times4\times2.5\times0.007978=0.0399 .
\end{equation}
Adding Zener's moment again would give 0.0798. These are first-order values, and higher orders depend on the range of the exchange. If the same strength is spread over a sphere, the phase shifts give 0.0399 for a radius of 1 Å, 0.0415 for 0.5 Å and 0.0468 for 0.3 Å.

The density first changes sign at $r=1.87$ Å, where the enclosed moment is 1.22 times the final value. The fraction is 0.89 at 3 Å, 1.04 at 5 Å and 1.02 at 20 Å. The positive core thus holds more than the full moment, and the outer oscillations remove the excess.

In a cube of side 100 Å the $\mathbf q=0$ density is only $4.0\times10^{-8}$ Å$^{-3}$, against $3.2\times10^{-3}$ Å$^{-3}$ in the cloud at 1 Å. Multiplied by the volume of $10^6$ Å$^3$, it is again 0.0399. This uses the smooth value $\Pi(0)=N_1$. In so small a cube the shells of levels are 175 K apart, and at $\mu=E_F$ the actual $\Pi(0)$ exceeds $N_1$ by about 60\% at 50 K and 2\% at 300 K.

\subsection*{When the populations cannot change}

The Pauli moment requires a process that lets electrons change their spin population. If $N_\uparrow$ and $N_\downarrow$ are locked, the $\mathbf q=0$ term is absent. The cloud then sits on the background $-JSN_1/(2V)$ and the total moment is zero.

This bookkeeping does not depend on the free-electron band. For one spin species in a local potential $v$ at the origin, the grand potential $\Omega$ gives $N=-\partial\Omega/\partial\mu$ and $n(0)=\partial\Omega/\partial v$. Equality of the mixed derivatives yields
\begin{equation}
\frac{\partial N}{\partial v}=-\frac{\partial n(0)}{\partial\mu}.
\end{equation}
In a uniform host the right side, at $v=0$, is minus the uniform response. In a host with inequivalent sites it is minus the local density of states at the spin, not the average one. The term removed by locking the populations is then proportional to $\partial n(\mathbf r)/\partial\mu$ and is not uniform.

A cubic tight-binding lattice of 1000 sites with hopping $t$, diagonalized with a small local spin splitting at $k_BT=0.5t$, tests this. With a common chemical potential the summed response is $0.0807/t$, equal to the Pauli response within the test's relative tolerance of $10^{-3}$. At the farthest site the response is $6\times10^{-7}/t$. Both numbers belong to this finite lattice. In larger ones the Pauli response is $0.0804/t$, and the response at the same displacement, freed of periodic images, is $1\times10^{-8}/t$. With locked populations the sum vanishes to rounding, and the far site shows $-8.01\times10^{-5}/t$, close to the expected background $-8.07\times10^{-5}/t$.

\subsection*{The energy}

A second spin in the cloud of the first has the energy
\begin{equation}
E_{ij}=-J\,\mathbf S_j\cdot\mathbf s_i(R_{ij})
=-\frac{J^2}{2}\Pi(R_{ij})\,\mathbf S_i\cdot\mathbf S_j .
\end{equation}
For aligned spins at uncorrelated positions, the mean energy density is half of $c^2$ times the integral of the pair energy:
\begin{equation}
\frac{c^2}{2}\Big(-\frac{J^2S^2}{2}N_1\Big)=-\frac14J^2N_1c^2S^2 .
\end{equation}
In Zener's picture, a uniform spin density $s$ costs the band energy $s^2/N_1$ to leading order and gains $JcSs$. The minimum of $s^2/N_1-JcSs$ is at $s=N_1JcS/2$, and its value is again $-J^2N_1c^2S^2/4$. For $c=0.001$ Å$^{-3}$ both routes give $-1.99\times10^{-7}$ eV Å$^{-3}$. They are two calculations of one energy. The equality is one of second order in $J$ and needs $JcS/2\ll E_F$; here the ratio is $10^{-3}$. With few carriers it need not be small. At $JcS/2=E_F$ the electrons are fully polarized, $s$ is $2/3$ of the linear value and the uniform energy is 0.86 of the quadratic one.

The same holds for the Curie--Weiss temperature $\theta$. Write $E_{ij}=-K_{ij}\mathbf S_i\cdot\mathbf S_j$. At high temperature the Boltzmann weight is $1+K_{ij}\mathbf S_i\cdot\mathbf S_j/k_BT$, so $\langle S_{iz}S_{jz}\rangle=(K_{ij}/k_BT)[S(S+1)/3]^2$. Relative to $\langle S_{iz}^2\rangle=S(S+1)/3$, the susceptibility of the local spins gains the factor $1+\theta/T$, with
\begin{equation}
\theta=\frac{S(S+1)}{3k_B}\sum_jK_{ij}
=\frac{S(S+1)\,cJ^2N_1}{6k_B}.
\end{equation}
The numbers are $8.75\times0.001\times16\times0.007978/(6k_B)=2.16$ K. Zener's route gives the same $\theta$: a mean local spin $\langle S_z\rangle$ produces the electron spin density $N_1Jc\langle S_z\rangle/2$, which acts back on each local spin with the energy $-\frac12J^2N_1c\langle S_z\rangle S_z$. This is the mean-field energy $-\sum_jK_{ij}\langle S_z\rangle S_z$ of the pair couplings, since $\sum_jK_{ij}=cJ^2N_1/2$. Double counting would predict 4.32 K. This $\theta$ describes the leading high-temperature correction; it does not establish ferromagnetic order. High temperature means $k_BT\gg K_{ij}S(S+1)$ for the pairs that matter, not $T\gg\theta$. The integral comes from rare pairs closer than 2 Å, and $KS(S+1)/k_B$ is about 525 K at 1 Å. Treating each pair exactly, to first order in $c$, gives $T(\chi/\chi_0-1)=0.55$ K at 100 K, 1.26 K at 300 K and 1.85 K at 1000 K, where $\chi_0$ is the susceptibility of free spins.

\subsection*{Why Zener's term alone may have the wrong sign}

The average above lets two spins come arbitrarily close. Suppose instead that they keep a minimum distance $R_0$ and are uncorrelated beyond it. By Eq.~(\ref{enclosed}), the remaining integral of $\Pi$ is $N_1\sin(x_0)/x_0$, with $x_0=2k_FR_0$. For $R_0=2$ Å the enclosed fraction is 1.21, so the factor is $1-1.21=-0.21$, and $\theta$ becomes negative.

For spins on a regular lattice with reciprocal vectors $\mathbf G$, the sum $\sum_{\mathbf R}e^{i\mathbf q\cdot\mathbf R}$ selects $\mathbf q=\mathbf G$, and
\begin{equation}
\sum_{\mathbf R\neq0}\Pi(\mathbf R)=c\,\Pi(0)+c\sum_{\mathbf G\neq0}\Pi(\mathbf G)-\Pi(\mathbf R=0).
\end{equation}
Zener's contribution is the first term, already inside the RKKY sum. For free electrons with a point contact the last two terms diverge separately, since $\Pi(r)\propto1/r$ near the origin. In the tight-binding lattice they are finite. With a local spin on every second site in each direction, the terms are, in units of $1/t$,
\begin{equation}
0.0101+0.0614-0.0728=-0.0013 .
\end{equation}
Zener's part is positive, yet the sum over the other spins is slightly negative. The remaining figures are in the numerical output below.

In practice, for a uniform host and within linear response ($JcS/2\ll E_F$), use the closed RKKY function by itself, or use the box sum over $\mathbf q\neq0$ and add the uniform term once.

\section*{Calculated quantities}
\begin{verbatim}
FREE-ELECTRON MODEL
kF = 1.20 1/angstrom
J = 4.00 eV angstrom^3
S = 2.5 (dimensionless)
Fermi energy = 5.4864 eV
N1 = 0.007978 1/(eV angstrom^3)
Pauli susceptibility = 8.5655e-07 (Gaussian, dimensionless)
Pauli total spin = 0.039890 (dimensionless)
cloud integral/Pauli, cutoff x=4000: 1.000171
double-counted total spin = 0.079781 (dimensionless)
first sign change: x = 4.4934, r = 1.8723 angstrom
fraction inside it = 1.2172
r (angstrom), s(r) (1/angstrom^3), enclosed fraction
  1.0   3.2342e-03  0.7186
  2.0  -1.1707e-04  1.2075
  3.0  -5.8564e-05  0.8898
  5.0  -2.2565e-05  1.0447
 10.0  -1.4663e-06  1.0377
 20.0   2.4766e-07  1.0160
box side = 100 angstrom
uniform q=0 part = 3.9890e-08 1/angstrom^3
RANDOM LOCAL SPINS
spin density c = 0.0010 1/angstrom^3
mean electron spin density = 3.9890e-05 1/angstrom^3
pair-integral energy = -1.99486e-07 eV/angstrom^3
uniform-band energy = -1.99452e-07 eV/angstrom^3
Curie-Weiss theta = 2.1602 K
double-counted theta = 4.3205 K
LATTICE MODEL (responses in 1/t per site)
sites = 1000, kT = 0.50 t, mu = -3.00 t
local potential = -/+ 0.010 t for up/down
Pauli response = 0.080708 1/t
summed response, common mu = 0.080709 1/t
summed response, locked spins = 6.7e-13 1/t (abs)
uniform q=0 part = 8.0708e-05 1/t
far corner, common mu = 6.2359e-07 1/t
far corner, locked spins = -8.0085e-05 1/t
SPINS ON EVERY SECOND SITE
G=0 (Zener) part = 0.010089 1/t
G nonzero part = 0.061390 1/t
sum including self = 0.071479 1/t
self term = 0.072817 1/t
sum over other spins = -0.001337 1/t
\end{verbatim}
